# Fictitious electronic mass and the ionic frequency in Car-Parrinello dynamics: a numerical check

```python
"""
Result under test: in harmonic Car-Parrinello dynamics the ionic frequency is
  omega = omega0 * (1 - mu*s^2/(2M) + c2*mu^2 + ...),
so it is red shifted, linearly in mu to leading order, and can be extrapolated.
Energy: E(R,x) = A R^2/2 - c R x + k x^2/2.
R, M: ion position and mass; x, mu: electronic coordinate and fictitious mass.
s = c/k: response dx/dR; K = A - c^2/k: Born-Oppenheimer force constant;
omega0 = sqrt(K/M). Atomic units throughout; x is dimensionless.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

TO_CM = physical_constants["hartree-inverse meter relationship"][0] / 100

# Symbolic energy and its Hessian, used for all normal-mode calculations
R_, x_, A_, c_, k_ = sp.symbols("R x A c k")
energy_symbolic = A_*R_**2/2 - c_*R_*x_ + k_*x_**2/2
hessian_symbolic = sp.hessian(energy_symbolic, (R_, x_))
hessian = sp.lambdify((A_, c_, k_), hessian_symbolic, "numpy")
energy = sp.lambdify((R_, x_, A_, c_, k_), energy_symbolic, "numpy")


def squared_modes(M, mu, A, c, k):
    """Squared frequencies by generalized diagonalization, ascending."""
    matrix = np.array(hessian(A, c, k), dtype=float)
    return eigh(matrix, np.diag([M, mu]), eigvals_only=True)


def ionic_frequency(M, mu, A, c, k):
    return np.sqrt(squared_modes(M, mu, A, c, k)[0])


# Model parameters
M, A, c, k = 20000.0, 2.2, 1.0, 0.5
s = c / k
K = A - c**2 / k
omega0 = np.sqrt(K / M)
lam0 = omega0**2
slope = -s**2 / (2*M)
c2 = 3*s**4/(8*M**2) - s**2*lam0/(2*M*k)

# Born-Oppenheimer response and curvature from numerical minimization over x
h = 0.1
minima = [minimize_scalar(lambda x: energy(R, x, A, c, k))
          for R in (-h, 0.0, h)]
curvature = (minima[0].fun - 2*minima[1].fun + minima[2].fun) / h**2
assert abs(curvature - K) < 1e-8
assert abs((minima[2].x - minima[0].x)/(2*h) - s) < 1e-5

# The second-order expansion must annul the secular determinant through mu^2
Ms, Ks, mus = sp.symbols("M K mu", positive=True)
ss = c_/k_
c2s = 3*ss**4/(8*Ms**2) - ss**2*Ks/(2*Ms**2*k_)
trial = Ks/Ms * (1 - mus*ss**2/(2*Ms) + c2s*mus**2)**2
secular = (hessian_symbolic - trial*sp.diag(Ms, mus)).det()
secular = sp.expand(secular.subs(A_, Ks + c_**2/k_))
for power in range(3):
    assert sp.simplify(secular.coeff(mus, power)) == 0

# Closed roots, their product and the small-mu form of the upper root
# against diagonalization
masses = [100.0, 200.0, 400.0, 800.0]
modes = {}
for mu in masses:
    low, high = squared_modes(M, mu, A, c, k)
    modes[mu] = (low, high)
    B = M*k + mu*A
    root = np.sqrt(B**2 - 4*M*mu*K*k)
    assert abs(2*K*k/(B + root)/low - 1) < 1e-10
    assert abs((B + root)/(2*M*mu)/high - 1) < 1e-10
    assert abs(low*high*M*mu/(K*k) - 1) < 1e-10
high_small = squared_modes(M, 10.0, A, c, k)[1]
assert abs((high_small*10.0/k - 1)/(10.0*s**2/M) - 1) < 0.02

# Red shift and two-sided bounds for random stable models
rng = np.random.default_rng(4)
for _ in range(300):
    Mr, Kr, kr, sr = rng.uniform(0.5, 2.0, 4)
    mur = rng.uniform(0.1, 0.8) * kr*Mr/Kr
    low, high = squared_modes(Mr, mur, Kr + kr*sr**2, kr*sr, kr)
    assert low < Kr/Mr < high
    assert low < Kr/(Mr + mur*sr**2)
    assert low > Kr/(Mr + mur*sr**2/(1 - mur*Kr/(Mr*kr)))

# At fixed K and s the initial slope is independent of electronic stiffness
for stiffness in (0.25, 0.5, 2.0):
    w = ionic_frequency(M, 1.0, K + stiffness*s**2, stiffness*s, stiffness)
    assert abs((w/omega0 - 1)/slope - 1) < 1e-3
# Without coupling there is no ionic shift
assert abs(ionic_frequency(M, 400.0, K, 0.0, k)/omega0 - 1) < 1e-12


def extrapolate(mu1, mu2):
    """Intercepts of straight lines through omega and through 1/omega^2."""
    w1 = ionic_frequency(M, mu1, A, c, k)
    w2 = ionic_frequency(M, mu2, A, c, k)
    direct = (mu2*w1 - mu1*w2)/(mu2 - mu1)
    inverse = (mu2/w1**2 - mu1/w2**2)/(mu2 - mu1)
    return direct, 1/np.sqrt(inverse)


# Extrapolation errors: predicted coefficient and second-order scaling
coarse = np.array(extrapolate(20.0, 40.0))/omega0 - 1
fine = np.array(extrapolate(10.0, 20.0))/omega0 - 1
inverse_coefficient = s**2*lam0/(2*M*k)
predicted = np.array([-c2, inverse_coefficient]) * 20.0*40.0
assert np.all(abs(coarse/predicted - 1) < 0.03)
assert np.all(abs(coarse/fine - 4) < 0.1)

# Reduced ionic mass cancels the linear shift
w = ionic_frequency(M - 40.0*s**2, 40.0, A, c, k)
assert abs((w/omega0 - 1)/(-inverse_coefficient*40.0**2) - 1) < 0.02

# Trajectory from rest on the Born-Oppenheimer surface
mu = 400.0
low, high = modes[mu]
R0 = 0.1


def motion(t, y):
    R, x, vR, vx = y
    return [vR, vx, (-A*R + c*x)/M, (c*R - k*x)/mu]


def crossing(t, y):
    return y[0]


duration = 20 * 2*np.pi/omega0
times = np.linspace(0, duration, 3000)
run = solve_ivp(motion, (0, duration), [R0, s*R0, 0, 0], method="DOP853",
                t_eval=times, events=crossing, rtol=1e-11, atol=1e-14)
assert run.success
zeros = run.t_events[0]
measured = np.pi*(len(zeros) - 1)/(zeros[-1] - zeros[0])
# The fast mode moves the end crossings by a phase of at most about 6e-4
assert abs(measured/np.sqrt(low) - 1) < 2e-5
basis = np.column_stack([np.cos(np.sqrt(low)*times),
                         np.cos(np.sqrt(high)*times)])
amplitudes = np.linalg.lstsq(basis, run.y[0]/R0, rcond=None)[0]
eps = mu*low/k
fast_fraction = eps*mu*s**2/(mu*s**2 + M*(1 - eps)**2)
assert abs(amplitudes[1]/fast_fraction - 1) < 1e-3

# Worked example
print(f"Ion mass M = {M:.0f} m_e")
print(f"Bare ionic force constant A = {A:.3f} E_h/a0^2")
print(f"Coupling c = {c:.3f} E_h/a0")
print(f"Electronic stiffness k = {k:.3f} E_h")
print(f"Response s = {s:.3f} 1/a0")
print(f"Born-Oppenheimer force constant K = {K:.3f} E_h/a0^2")
print(f"omega0 = {omega0:.8f} E_h/hbar = {omega0*TO_CM:.3f} cm^-1")
print(f"Relative slope -s^2/(2M) = {slope:.4e} E_h/hbar^2")
print(f"Second-order coefficient c2 = {c2:.4e} (E_h/hbar^2)^2")
print("Columns: mu [hbar^2/E_h], ionic, linear law, fast [cm^-1], shift [%]")
for m in masses:
    w_low, w_high = np.sqrt(modes[m])
    linear = omega0*(1 + slope*m)
    print(f"{m:5.0f} {w_low*TO_CM:10.3f} {linear*TO_CM:10.3f}"
          f" {w_high*TO_CM:10.2f} {100*(w_low/omega0 - 1):9.4f}")
B = M*k + mu*A
print(f"Details below for mu = {mu:.0f} hbar^2/E_h")
print(f"B = {B:.3f} atomic units")
print(f"Square root of discriminant = {np.sqrt(B**2-4*M*mu*K*k):.3f} a.u.")
print(f"Lower squared frequency = {low:.7e} (E_h/hbar)^2")
print(f"Upper squared frequency = {high:.7e} (E_h/hbar)^2")
lower_bound = K/(M + mu*s**2/(1 - mu*lam0/k))
print(f"Lower bound on lower root = {lower_bound:.7e} (E_h/hbar)^2")
print(f"Upper bound on lower root = {K/(M+mu*s**2):.7e} (E_h/hbar)^2")
print(f"Added mass mu*s^2 = {mu*s**2:.1f} m_e")
print(f"Adiabaticity mu*omega0^2/k = {mu*lam0/k:.5f} (dimensionless)")
print(f"Frequency ratio fast/ionic = {np.sqrt(high/low):.3f} (dimensionless)")
print(f"Trajectory ionic frequency = {measured*TO_CM:.3f} cm^-1")
print(f"Fast amplitude fraction, formula = {fast_fraction:.4e}")
print(f"Fast amplitude fraction, trajectory = {amplitudes[1]:.4e}")
direct, inverse = extrapolate(200.0, 400.0)
print("Extrapolation uses mu = 200 and 400 hbar^2/E_h")
print(f"Intercept from omega = {direct*TO_CM:.3f} cm^-1")
print(f"Its error = {(direct-omega0)*TO_CM:.3f} cm^-1")
print(f"Its leading predicted error = {-c2*80000*omega0*TO_CM:.3f} cm^-1")
print(f"Intercept from 1/omega^2 = {inverse*TO_CM:.3f} cm^-1")
print(f"Its error = {(inverse-omega0)*TO_CM:.3f} cm^-1")
inverse_error = inverse_coefficient*80000*omega0*TO_CM
print(f"Its leading predicted error = {inverse_error:.3f} cm^-1")
corrected = ionic_frequency(M - mu*s**2, mu, A, c, k)
print(f"Reduced ionic mass at mu = 400: {M-mu*s**2:.1f} m_e")
print(f"Frequency with reduced mass = {corrected*TO_CM:.3f} cm^-1")
print(f"Its error = {(corrected-omega0)*TO_CM:.3f} cm^-1")
print("all assertions hold")
```

It prints:

```
Ion mass M = 20000 m_e
Bare ionic force constant A = 2.200 E_h/a0^2
Coupling c = 1.000 E_h/a0
Electronic stiffness k = 0.500 E_h
Response s = 2.000 1/a0
Born-Oppenheimer force constant K = 0.200 E_h/a0^2
omega0 = 0.00316228 E_h/hbar = 694.040 cm^-1
Relative slope -s^2/(2M) = -1.0000e-04 E_h/hbar^2
Second-order coefficient c2 = 1.3000e-08 (E_h/hbar^2)^2
Columns: mu [hbar^2/E_h], ionic, linear law, fast [cm^-1], shift [%]
  100    687.188    687.099   15673.93   -0.9872
  200    680.511    680.159   11191.89   -1.9492
  400    667.656    666.278    8066.24   -3.8015
  800    643.780    638.517    5915.22   -7.2416
Details below for mu = 400 hbar^2/E_h
B = 10880.000 atomic units
Square root of discriminant = 10731.934 a.u.
Lower squared frequency = 9.2541465e-06 (E_h/hbar)^2
Upper squared frequency = 1.3507459e-03 (E_h/hbar)^2
Lower bound on lower root = 9.2537313e-06 (E_h/hbar)^2
Upper bound on lower root = 9.2592593e-06 (E_h/hbar)^2
Added mass mu*s^2 = 1600.0 m_e
Adiabaticity mu*omega0^2/k = 0.00800 (dimensionless)
Frequency ratio fast/ionic = 12.081 (dimensionless)
Trajectory ionic frequency = 667.656 cm^-1
Fast amplitude fraction, formula = 5.5599e-04
Fast amplitude fraction, trajectory = 5.5599e-04
Extrapolation uses mu = 200 and 400 hbar^2/E_h
Intercept from omega = 693.367 cm^-1
Its error = -0.673 cm^-1
Its leading predicted error = -0.722 cm^-1
Intercept from 1/omega^2 = 694.140 cm^-1
Its error = 0.100 cm^-1
Its leading predicted error = 0.111 cm^-1
Reduced ionic mass at mu = 400: 18400.0 m_e
Frequency with reduced mass = 693.816 cm^-1
Its error = -0.224 cm^-1
all assertions hold
```
